**Growth rate under radial inflow: numerical tests of the exponential law**

The program tests $G(r)=\Omega kc_{in}\exp[-\pi k(R^2-r^2)/Q]$, where $G$ is the growth rate, $\Omega$ the solid volume per atom, $k$ the surface rate constant, $c_{in}$ the precursor density in the feed, $R$ the rim radius and $Q$ the volume flow in the gap. It asserts that a chain of 20,000 stirred rings reproduces the outlet density to one part in $10^4$, and that the deposit integrated over the plate matches the loss from the gas. A calculation resolved across the gap confirms the law for fast mixing, the doubled exponent when both plates deposit, and the reduced rate constant for finite mixing with parabolic and flat velocity profiles. A finite-volume solution in radius and height agrees within 2% with the slope corrected for mixing and radial diffusion, and differs from the simple slope by more than 5%. The factor 12 in the pressure-drop formula is checked on a computed velocity profile. For the germanium example the simple exponential law gives growth rising from 24.7 nm/min at the opening to 37.5 nm/min at the rim, with 34% of the precursor deposited. The simple slope is 13% above that of the finite-volume solution between 6 and 12 cm.

## Numerical check

```python
"""Deposition from dilute gas flowing radially inward between two discs.

Result under test: G(r) = Omega*k*c_in*exp(-pi*k*(R^2-r^2)/Q),
so G is proportional to exp(pi*k*r^2/Q).
G growth rate, Omega solid volume per atom, k surface rate constant,
c_in precursor number density in the feed, R rim radius,
Q volume flow at the temperature and pressure of the gap.
Also tested: corrections for finite mixing across the gap H and for
radial diffusion (diffusivity D), and deposition on both plates.
Lengths are in cm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve

# Rough typical inputs for germanium from germane in hydrogen
T = 700.0                 # K
p_torr = 10.0
flow_slm = 10.0           # litres per minute at 273.15 K and 1 atm
R, r_out, H = 15.0, 3.0, 1.0
k = 20.0                  # cm/s
x_feed = 1.0e-3           # precursor mole fraction
D = 190.0                 # cm^2/s, precursor in hydrogen at T and p
a_ge = 5.66               # angstrom, cubic cell holding 8 atoms
viscosity = 1.6e-5        # Pa s, hydrogen at T
prandtl = 0.7
E_act = 1.0               # eV
molar_mass_h2 = 2.016e-3  # kg/mol

p_pa = p_torr * const.torr
Q = flow_slm * 1000 / 60 * (T / 273.15) * (const.atm / p_pa)
c_in = x_feed * p_pa / (const.k * T) * 1e-6
omega = a_ge**3 / 8 * 1e-24
to_nm_min = 1e7 * 60


def concentration_ratio(r, rate=k):
    """Derived law for c(r)/c_in."""
    return np.exp(-np.pi * rate * (R**2 - r**2) / Q)


def growth(r):
    return omega * k * c_in * concentration_ratio(r)


# Test: chain of stirred rings, each with its own material balance
edges = np.linspace(r_out, R, 20001)
ring_areas = np.pi * np.diff(edges**2)
ring_chain = 1.0
for area in ring_areas[::-1]:
    ring_chain *= Q / (Q + k * area)
assert abs(ring_chain / concentration_ratio(r_out) - 1) < 1e-4

# Test: atoms deposited on the plate equal atoms lost by the gas
deposited = quad(lambda r: growth(r) / omega * 2 * np.pi * r, r_out, R)[0]
lost = Q * c_in * (1 - ring_chain)
assert abs(deposited / lost - 1) < 1e-4

# Gap-resolved transport: layers across the gap, each with its flow share
n_z = 40
dz = H / n_z
eta = np.linspace(0, 1, n_z + 1)
share_parabolic = np.diff(3 * eta**2 - 2 * eta**3)
share_plug = np.diff(eta)


def exchange_matrix(diffusivity, k_low, k_top):
    """Net gain of each layer per plate area: diffusion and wall loss."""
    m = np.zeros((n_z, n_z))
    for j in range(n_z - 1):
        g = diffusivity / dz
        m[j, j] -= g
        m[j, j + 1] += g
        m[j + 1, j + 1] -= g
        m[j + 1, j] += g
    m[0, 0] -= k_low / (1 + k_low * dz / (2 * diffusivity))
    m[-1, -1] -= k_top / (1 + k_top * dz / (2 * diffusivity))
    return m


def wall_ratio(r, diffusivity, share, k_top=0.0):
    """c/c_in at the lower plate, without radial diffusion."""
    m = exchange_matrix(diffusivity, k, k_top) / (Q * share)[:, None]
    layers = expm(m * np.pi * (R**2 - r**2)) @ np.ones(n_z)
    return layers[0] / (1 + k * dz / (2 * diffusivity))


# Test: fast mixing gives the exponential law at several radii,
# and deposition on both plates doubles the exponent
for r in (3.0, 7.0, 11.0):
    one = wall_ratio(r, 100 * D, share_parabolic)
    two = wall_ratio(r, 100 * D, share_parabolic, k_top=k)
    assert abs(one / concentration_ratio(r) - 1) < 1e-3
    assert abs(two / concentration_ratio(r, 2 * k) - 1) < 1e-3

# Test: finite mixing keeps the exponential with a reduced rate constant
damkohler = k * H / D


def measured_rate(share, r1, r2):
    ratio = wall_ratio(r1, D, share) / wall_ratio(r2, D, share)
    return Q * np.log(ratio) / (np.pi * (r1**2 - r2**2))


k_eff = k / (1 + 13 / 35 * damkohler)
k_plug = k / (1 + damkohler / 3)
for share, expected in ((share_parabolic, k_eff), (share_plug, k_plug)):
    for r1, r2 in ((12.0, 8.0), (8.0, 3.0)):
        # tolerance covers the neglected second order in k*H/D
        assert abs(measured_rate(share, r1, r2) / expected - 1) < 1e-3

# Full r-z finite-volume solution with radial diffusion
n_r = 160
dr = (R - r_out) / n_r
r_mid = r_out + (np.arange(n_r) + 0.5) * dr
layer_flow = Q * share_parabolic / (2 * np.pi)
advect = np.zeros((n_r, n_r))
spread = np.zeros((n_r, n_r))
for i in range(n_r - 1):
    advect[i, i + 1] = 0.5
    advect[i + 1, i] = -0.5
    g = (r_out + (i + 1) * dr) / dr
    spread[i, i] -= g
    spread[i, i + 1] += g
    spread[i + 1, i + 1] -= g
    spread[i + 1, i] += g
advect[0, 0] = -0.5
advect[-1, -1] = -0.5
system = (kron(csr_matrix(advect), diags(layer_flow))
          + kron(csr_matrix(spread * D * dz), identity(n_z))
          + kron(diags(r_mid * dr), csr_matrix(exchange_matrix(D, k, 0.0))))
source = np.zeros((n_r, n_z))
source[-1] = -layer_flow      # fixed total supply at the rim
field = spsolve(system.tocsc(), source.ravel()).reshape(n_r, n_z)
wall_2d = field[:, 0] / (1 + k * dz / (2 * D))


def growth_2d(r):
    return omega * k * c_in * np.interp(r, r_mid, wall_2d)


slope_simple = np.pi * k / Q
slope_corrected = np.pi * k_eff / (Q + 4 * np.pi * H * D)
slope_2d = np.log(growth_2d(12.0) / growth_2d(6.0)) / (12.0**2 - 6.0**2)
# tolerance covers the term quadratic in the slope that was dropped
assert abs(slope_corrected / slope_2d - 1) < 0.02
assert abs(slope_simple / slope_2d - 1) > 0.05

# Pressure drop of slow flow; test the factor 12 on a solved profile
n_u = 400
h_u = 1 / n_u
laplace = diags([1, -2, 1], [-1, 0, 1], shape=(n_u - 1, n_u - 1)) / h_u**2
profile = spsolve(laplace.tocsc(), -np.ones(n_u - 1))
assert abs(12 * profile.sum() * h_u - 1) < 1e-4
drop_pa = (12 * viscosity * Q * 1e-6 * np.log(R / r_out)
           / (2 * np.pi * (H * 1e-2)**3))

# Sizes of other neglected effects
density = p_pa * molar_mass_h2 / (const.R * T)
speed_rim = Q / (2 * np.pi * R * H)
speed_out = Q / (2 * np.pi * r_out * H)
reynolds_out = density * speed_out * 1e-2 * H * 1e-2 / viscosity
thermal_diffusivity = viscosity / (density * prandtl) * 1e4
heating_length = speed_rim * H**2 / thermal_diffusivity
kb_ev = const.k / const.e
hot_factor = np.exp(E_act / kb_ev * (1 / T - 1 / (T + 5)))
used = 1 - concentration_ratio(r_out)

print("INPUTS (rough typical values)")
print(f"temperature: {T:.0f} K")
print(f"pressure: {p_torr:.0f} Torr")
print(f"feed flow: {flow_slm:.0f} standard litres/min")
print(f"rim radius: {R:.0f} cm")
print(f"opening radius: {r_out:.0f} cm")
print(f"gap: {H:.0f} cm")
print(f"surface rate constant k: {k:.0f} cm/s")
print(f"precursor mole fraction: {x_feed:.4f}")
print(f"diffusivity D: {D:.0f} cm2/s")
print(f"Ge cubic cell edge: {a_ge:.2f} angstrom")
print(f"hydrogen viscosity: {viscosity:.1e} Pa s")
print(f"Prandtl number: {prandtl:.1f}")
print(f"activation energy: {E_act:.1f} eV")
print("SIMPLE LAW")
print(f"flow Q in the gap: {Q:.0f} cm3/s")
print(f"feed precursor density: {c_in:.3e} cm^-3")
print(f"volume per Ge atom: {omega * 1e24:.2f} angstrom^3")
print(f"slope pi k/Q: {slope_simple:.3e} cm^-2")
print(f"exponent pi k R^2/Q: {slope_simple * R**2:.4f}")
print(f"exponent, rim to opening: {-np.log(1 - used):.4f}")
for r in (3.0, 6.0, 9.0, 12.0, 15.0):
    print(f"growth at r = {r:.0f} cm: {growth(r) * to_nm_min:.2f} nm/min")
print(f"growth at rim, converted: {growth(R) * 1e8:.2f} angstrom/s")
print(f"prefactor G_0: {growth(0.0) * to_nm_min:.2f} nm/min")
print(f"growth ratio rim/opening: {growth(R) / growth(r_out):.3f}")
print(f"fraction of precursor deposited: {used:.3f}")
print(f"stirred-ring outlet c/c_in: {ring_chain:.5f}")
print(f"formula outlet c/c_in: {concentration_ratio(r_out):.5f}")
print("NEGLECTED EFFECTS")
print(f"k H/D: {damkohler:.4f}")
print(f"k_eff, parabolic flow: {k_eff:.2f} cm/s")
print(f"k_eff, plug flow: {k_plug:.2f} cm/s")
print(f"4 pi H D/Q: {4 * np.pi * H * D / Q:.4f}")
print(f"corrected slope: {slope_corrected:.3e} cm^-2")
print(f"r-z solution slope, 6 to 12 cm: {slope_2d:.3e} cm^-2")
print(f"simple slope/r-z slope: {slope_simple / slope_2d:.3f}")
for r in (6.0, 9.0, 12.0):
    print(f"r-z growth at {r:.0f} cm: {growth_2d(r) * to_nm_min:.2f} nm/min")
both = 1 / concentration_ratio(r_out, 2 * k)
print(f"simple-law rim/opening ratio, both plates deposit: {both:.3f}")
print(f"viscous pressure drop/pressure: {drop_pa / p_pa:.2e}")
print(f"gas added by reaction/flow: {x_feed * used:.2e}")
print(f"gas speed at rim: {speed_rim:.0f} cm/s")
print(f"gas speed at opening: {speed_out:.0f} cm/s")
print(f"Reynolds number at opening: {reynolds_out:.1f}")
print(f"heating length of cold feed, order of magnitude: {heating_length:.2f} cm")
print(f"factor on k for 5 K hotter plate: {hot_factor:.3f}")
print("checks complete")
```

Output:

```
INPUTS (rough typical values)
temperature: 700 K
pressure: 10 Torr
feed flow: 10 standard litres/min
rim radius: 15 cm
opening radius: 3 cm
gap: 1 cm
surface rate constant k: 20 cm/s
precursor mole fraction: 0.0010
diffusivity D: 190 cm2/s
Ge cubic cell edge: 5.66 angstrom
hydrogen viscosity: 1.6e-05 Pa s
Prandtl number: 0.7
activation energy: 1.0 eV
SIMPLE LAW
flow Q in the gap: 32461 cm3/s
feed precursor density: 1.379e+14 cm^-3
volume per Ge atom: 22.67 angstrom^3
slope pi k/Q: 1.936e-03 cm^-2
exponent pi k R^2/Q: 0.4355
exponent, rim to opening: 0.4181
growth at r = 3 cm: 24.70 nm/min
growth at r = 6 cm: 26.02 nm/min
growth at r = 9 cm: 28.39 nm/min
growth at r = 12 cm: 32.08 nm/min
growth at r = 15 cm: 37.52 nm/min
growth at rim, converted: 6.25 angstrom/s
prefactor G_0: 24.27 nm/min
growth ratio rim/opening: 1.519
fraction of precursor deposited: 0.342
stirred-ring outlet c/c_in: 0.65830
formula outlet c/c_in: 0.65830
NEGLECTED EFFECTS
k H/D: 0.1053
k_eff, parabolic flow: 19.25 cm/s
k_eff, plug flow: 19.32 cm/s
4 pi H D/Q: 0.0736
corrected slope: 1.735e-03 cm^-2
r-z solution slope, 6 to 12 cm: 1.719e-03 cm^-2
simple slope/r-z slope: 1.126
r-z growth at 6 cm: 25.42 nm/min
r-z growth at 9 cm: 27.47 nm/min
r-z growth at 12 cm: 30.60 nm/min
simple-law rim/opening ratio, both plates deposit: 2.308
viscous pressure drop/pressure: 1.20e-03
gas added by reaction/flow: 3.42e-04
gas speed at rim: 344 cm/s
gas speed at opening: 1722 cm/s
Reynolds number at opening: 5.0
heating length of cold feed, order of magnitude: 0.70 cm
factor on k for 5 K hotter plate: 1.125
checks complete
```
